# Counting ions in triangular pits on Zn-terminated ZnO: verification in Python

```python
"""Triangular pits on Zn-terminated ZnO(0001).
Result under test: a one-bilayer pit with n removed Zn atoms along each edge
removes n(n+1)/2 Zn and n(n-1)/2 O, a net loss of n Zn, so that one pit per
4n surface cells compensates the polar surface; equal pits of this orientation
fit at that density only for n <= 5. The inverted triangle has a net loss of
2n-1 Zn instead, and inverted pits with n = 6 still fit at their own density.
Symbols: (i, j) = site of the triangular Zn net (axes at 60 degrees);
cell = (w, s, h) = periodic cell with vectors (w, 0) and (s, h), w*h sites;
surplus = electrons left over, counted in halves of an electron;
u = wurtzite internal parameter; theta = fraction of a face layer removed.
"""
import math
import numpy as np
from scipy.constants import e, epsilon_0


def triangle(n):
    return [(i, j) for i in range(n) for j in range(n - i)]


def count_from_positions(n, sign):
    """Count removed atoms from 3D distances; sign = -1 inverts the triangle."""
    c = math.sqrt(8 / 3)
    a1, a2 = np.array([1, 0, 0]), np.array([0.5, math.sqrt(3) / 2, 0])
    span = range(-n - 2, n + 3)
    gone = np.array([sign * i * a1 + sign * j * a2 for i, j in triangle(n)])
    oxygen = np.array([(i + 1 / 3) * a1 + (j + 1 / 3) * a2 - [0, 0, c / 8]
                       for i in span for j in span])
    dist = np.linalg.norm(oxygen[:, None] - gone[None], axis=2)
    cut = (dist < 1.05 * 3 * c / 8).sum(axis=1)
    return len(gone), [int((cut == k).sum()) for k in range(4)]


def ledger(cell, pits):
    """Explicit dangling-bond count; None if pits overlap."""
    w, s, h = cell

    def wrap(i, j):
        q = j // h
        return (i - q * s) % w, j - q * h

    zn_gone, o_gone, total = set(), set(), 0
    for x, y, n in pits:
        for i, j in triangle(n):
            zn_gone.add(wrap(x + i, y + j))
            total += 1
            if i + j < n - 1:
                o_gone.add(wrap(x + i, y + j))
    if len(zn_gone) != total:
        return None
    surplus, cuts = 0, []
    for i in range(w):
        for j in range(h):
            if (i, j) not in zn_gone:
                near_o = [(i, j), wrap(i - 1, j), wrap(i, j - 1)]
                surplus += 1 + sum(p in o_gone for p in near_o)
            if (i, j) in o_gone:
                surplus += 1          # Zn of the pit floor is laid bare
            else:
                near_zn = [(i, j), wrap(i + 1, j), wrap(i, j + 1)]
                cut = sum(p in zn_gone for p in near_zn)
                surplus -= cut
                cuts.append(cut)
    return surplus, cuts


def all_cells(size):
    return [(size // h, s, h) for h in range(1, size + 1) if size % h == 0
            for s in range(size // h)]


# Atom counts and edge structure from positions, both orientations
counts = {}
for n in range(1, 7):
    zn, cut = count_from_positions(n, 1)
    assert zn == n * (n + 1) // 2 and cut[3] == n * (n - 1) // 2
    assert cut[1] == 3 * n and cut[2] == 0
    zn_inv, cut_inv = count_from_positions(n, -1)
    assert zn_inv - cut_inv[3] == 2 * n - 1
    assert cut_inv[2] == 3 * (n - 1)
    counts[n] = (zn, cut[3], cut[1], zn_inv - cut_inv[3])

# Pits are disjoint exactly when the hexagonal norm of the shift is >= n
for n in range(1, 7):
    base = set(triangle(n))
    for x in range(-8, 9):
        for y in range(-8, 9):
            apart = not any((i + x, j + y) in base for i, j in base)
            assert apart == (max(abs(x), abs(y), abs(x + y)) >= n)

# Smallest simple lattice that holds the pits, against the hexagon area
smallest = {}
for n in range(1, 7):
    size = 1
    while not any(ledger(c, [(0, 0, n)]) for c in all_cells(size)):
        size += 1
    smallest[n] = size
    r = n / 2
    px = np.array([r, 0, -r, -r, 0, r])
    py = np.array([0, r, r, 0, -r, -r])
    area = 0.5 * abs(np.sum(px * np.roll(py, -1) - py * np.roll(px, -1)))
    assert size == math.ceil(area - 1e-9)
    assert abs(area - 3 * n * n / 4) < 1e-12
assert [n for n in smallest if smallest[n] <= 4 * n] == [1, 2, 3, 4, 5]

# Electron surplus for every lattice of every size near 4n
tested = 0
for n in range(1, 6):
    for size in range(smallest[n], 4 * n + 7):
        for c in all_cells(size):
            result = ledger(c, [(0, 0, n)])
            if result:
                assert result[0] == size - 4 * n
                tested += 1

# Which sizes have a simple lattice at 4n, and which keep edges separate
simple, separate = {}, {}
for n in range(1, 7):
    found = [ledger(c, [(0, 0, n)]) for c in all_cells(4 * n)]
    found = [f for f in found if f]
    simple[n] = bool(found)
    separate[n] = any(max(f[1]) == 1 for f in found)
assert [n for n in simple if simple[n]] == [1, 2, 3, 4]
assert [n for n in separate if separate[n]] == [1, 2, 3]

# n = 5: 19-cell lattice with one pit in twenty left out
assert ledger((19, 7, 1), [(0, 0, 5)]) is not None
diluted = ledger((19, 140, 20), [(7 * k, k, 5) for k in range(19)])
assert diluted is not None and diluted[0] == 0 and max(diluted[1]) <= 2
# n = 6: two pits in 48 cells never fit, whatever their relative position
for c in all_cells(48):
    if ledger(c, [(0, 0, 6)]):
        for x in range(c[0]):
            for y in range(c[2]):
                assert ledger(c, [(0, 0, 6), (x, y, 6)]) is None
# Mixed sizes: edges 3 and 2 together need 4*(3+2) cells
mixed = ledger((5, 0, 4), [(0, 0, 3), (3, 1, 2)])
assert mixed is not None and mixed[0] == 0


def mean_field(theta, u):
    """Mean inner field of a slab of charged sheets, in sigma/epsilon_0, c = 1."""
    layers = 12
    z, q = [], []
    for k in range(layers):
        z += [k / 2, k / 2 + 0.5 - u]
        q += [-1.0, 1.0]
    q[0] *= 1 - theta
    q[-1] *= 1 - theta
    z, q = np.array(z), np.array(q)

    def potential(x):
        return -0.5 * np.sum(q * np.abs(x - z))

    return -(potential(3.05) - potential(2.55)) / 0.5


for u_test in (0.36, 0.375, 0.39):
    for th in (0.0, 0.1, 0.25, 0.4):
        assert abs(mean_field(th, u_test) - (th - 1 + 2 * u_test)) < 1e-10
assert abs(mean_field(0.25, 0.375)) < 1e-10

# Worked example: n = 3, rough ZnO values
n = 3
cell = (6, 2, 2)
surplus, cuts = ledger(cell, [(0, 0, n)])
cells = cell[0] * cell[2]
assert surplus == 0 and cuts.count(1) == 3 * n and max(cuts) == 1
a, c, u, eps_r, gap = 0.325, 0.52, 0.382, 8.5, 3.4
vectors = [(2, 2), (2 - 6, 2)]
lengths = [a * math.sqrt(x * x + x * y + y * y) for x, y in vectors]
assert abs(lengths[0] - lengths[1]) < 1e-12
area_nm2 = a * a * math.sqrt(3) / 2
sigma = 2 * e / (area_nm2 * 1e-18)            # C/m2
removed = sigma * (counts[n][0] - counts[n][1]) / cells
assert abs(removed / sigma - 0.25) < 1e-12
rest = sigma * mean_field(0.25, u)
field = rest / (epsilon_0 * eps_r)            # V/m
bare = abs(sigma * mean_field(0, u)) / (epsilon_0 * eps_r)

# Adsorbed OH: each one takes up two half-electrons of the surplus
def cells_with_oh(size, cover):
    return 2 * size / (0.5 - cover)


trial = next(r for r in (ledger(k, [(0, 0, n)]) for k in all_cells(14)) if r)
assert trial[0] - 2 == 0 and abs(cells_with_oh(n, 1 / 14) - 14) < 1e-10
cover = 0.05
decay = math.sqrt(3) * lengths[0] / (4 * math.pi)

print("n: Zn out, O out, net Zn, edge O, cells 4n, least cells, inverted net")
for k in range(1, 7):
    zn, ox, edge, inv = counts[k]
    print(f"{k}: {zn}, {ox}, {zn - ox}, {edge}, {4 * k}, {smallest[k]}, {inv}")
print("sizes that fit at 4n cells:", [k for k in smallest if smallest[k] <= 4*k])
print("sizes with a simple lattice at 4n:", [k for k in simple if simple[k]])
print("sizes with all edge O separate:", [k for k in separate if separate[k]])
print("lattices with surplus (N-4n)/2 confirmed:", tested)
print("n=5 diluted: pits 19, cells", 19 * 20, "surplus", diluted[0] / 2, "e")
print("mixed edges 3 and 2 in 20 cells: surplus", mixed[0] / 2, "e")
print("EXAMPLE n =", n, " cells per pit =", cells)
print(f"input a = {a} nm, c = {c} nm, u = {u} (rough)")
print(f"input relative permittivity = {eps_r}, gap = {gap} eV (rough)")
print("Zn dangling bonds per pit:", cells - counts[n][0] + counts[n][1])
print("O dangling bonds per pit:", sum(cuts))
print(f"fraction of top Zn sites inside pits = {counts[n][0] / cells:.3f}")
print(f"superlattice period = {lengths[0]:.3f} nm")
print(f"pit edge n*a = {n * a:.3f} nm, pit depth c/2 = {c / 2:.3f} nm")
print(f"surface cell area = {area_nm2:.5f} nm2")
print(f"pit density = {1e14 / (cells * area_nm2):.3e} cm^-2")
print(f"full Zn layer charge = {sigma * 100:.1f} uC/cm2")
print(f"net charge removed = {removed * 100:.1f} uC/cm2")
print(f"sheet-model fraction 1-2u = {1 - 2 * u:.3f}")
print(f"cells per pit for zero sheet field = {n / (1 - 2 * u):.2f}")
print(f"residual sheet charge (size) = {abs(rest) * 100:.2f} uC/cm2")
print(f"same in carriers = {abs(rest) / e * 1e-4:.2e} cm^-2")
print(f"residual field = {abs(field) * 1e-8:.2f} MV/cm")
print(f"thickness where residual drop = gap: {gap / abs(field) * 1e9:.2f} nm")
print(f"formal field without pits = {bare * 1e-8:.0f} MV/cm")
print(f"thickness where that drop = gap: {gap / bare * 1e9:.2f} nm")
print(f"cells per pit with OH cover {cover}: {cells_with_oh(n, cover):.2f}")
print(f"decay length of lateral ripple = {decay:.3f} nm")
print(f"ripple factor 1 nm below surface = {math.exp(-1 / decay):.1e}")
print("PASS")
```

Printed output:

```
n: Zn out, O out, net Zn, edge O, cells 4n, least cells, inverted net
1: 1, 0, 1, 3, 4, 1, 1
2: 3, 1, 2, 6, 8, 3, 3
3: 6, 3, 3, 9, 12, 7, 5
4: 10, 6, 4, 12, 16, 12, 7
5: 15, 10, 5, 15, 20, 19, 9
6: 21, 15, 6, 18, 24, 27, 11
sizes that fit at 4n cells: [1, 2, 3, 4, 5]
sizes with a simple lattice at 4n: [1, 2, 3, 4]
sizes with all edge O separate: [1, 2, 3]
lattices with surplus (N-4n)/2 confirmed: 505
n=5 diluted: pits 19, cells 380 surplus 0.0 e
mixed edges 3 and 2 in 20 cells: surplus 0.0 e
EXAMPLE n = 3  cells per pit = 12
input a = 0.325 nm, c = 0.52 nm, u = 0.382 (rough)
input relative permittivity = 8.5, gap = 3.4 eV (rough)
Zn dangling bonds per pit: 9
O dangling bonds per pit: 9
fraction of top Zn sites inside pits = 0.500
superlattice period = 1.126 nm
pit edge n*a = 0.975 nm, pit depth c/2 = 0.260 nm
surface cell area = 0.09147 nm2
pit density = 9.110e+13 cm^-2
full Zn layer charge = 350.3 uC/cm2
net charge removed = 87.6 uC/cm2
sheet-model fraction 1-2u = 0.236
cells per pit for zero sheet field = 12.71
residual sheet charge (size) = 4.90 uC/cm2
same in carriers = 3.06e+13 cm^-2
residual field = 6.52 MV/cm
thickness where residual drop = gap: 5.22 nm
formal field without pits = 110 MV/cm
thickness where that drop = gap: 0.31 nm
cells per pit with OH cover 0.05: 13.33
decay length of lateral ripple = 0.155 nm
ripple factor 1 nm below surface = 1.6e-03
PASS
```
